# Exchange enhancement factors of optB88, optB86b and LV-rPW86 in vdW-DF: test program

```python
"""optB88, optB86b and LV-rPW86 exchange (Hartree units, unpolarized).
Tests: F and dF/ds against libxc and numerical derivatives; small-s Taylor
coefficients; response kernel by quadrature; large-s limits; -1/(2r) tail;
s^(2/5) hole model; planar tail-overlap integral I(p); Ag-like example."""
import math
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, rgamma, expit
from scipy.constants import physical_constants
from pyscf.dft import libxc

mp.mp.dps = 40
pi = math.pi
K3 = (3*pi**2)**(1/3)            # k_F = K3 n^(1/3)
AX = -3*K3/(4*pi)                # e_x^LDA = AX n^(4/3)
C = 2**(4/3)*K3
MU88, BE88 = 0.22, 0.22/1.2
MU86 = 0.1234
MULV, AL, BL = 0.8491/9, 0.02178, 1.15
PA, PB, PC = 15*0.1234, 17.33, 0.163

def ash(x):
    return mp.asinh(x) if isinstance(x, mp.mpf) else np.arcsinh(x)
def F88(s, mu=MU88, be=BE88):
    return 1 + mu*s*s/(1 + be*s*ash(C*s))
def d88(s):
    D = 1 + BE88*s*ash(C*s)
    dD = BE88*ash(C*s) + BE88*C*s/(1 + C*C*s*s)**0.5
    return 2*MU88*s/D - MU88*s*s*dD/D**2
def F86(s):
    return 1 + MU86*s*s/(1 + MU86*s*s)**0.8
def d86(s):
    return 2*MU86*s*(1 + MU86*s*s/5)/(1 + MU86*s*s)**1.8
def FLV(s):
    t = AL*s**6
    return (1 + MULV*s*s)/(1 + t) + t/(BL + t)*(1 + PA*s**2 + PB*s**4 + PC*s**6)**(1/15)
def dLV(s):
    t, dt = AL*s**6, 6*AL*s**5
    P = 1 + PA*s**2 + PB*s**4 + PC*s**6
    G = P**(1/15)
    dG = G*(2*PA*s + 4*PB*s**3 + 6*PC*s**5)/(15*P)
    return (2*MULV*s/(1 + t) - (1 + MULV*s*s)*dt/(1 + t)**2
            + BL*dt*G/(BL + t)**2 + t*dG/(BL + t))

# libxc tolerances: 0.1234 in place of 10/81 limits optB86b; the other two agree to rounding
FUN = [("optB88", F88, d88, "GGA_X_OPTB88_VDW,", MU88, 1e-6),
       ("optB86b", F86, d86, "GGA_X_OPTB86B_VDW,", MU86, 1e-3),
       ("LV-rPW86", FLV, dLV, "GGA_X_LV_RPW86,", MULV, 2e-4)]

def lib(code, n, g):
    rho = np.zeros((4, len(n))); rho[0] = n; rho[3] = g
    exc, vxc = libxc.eval_xc(code, rho, spin=0, deriv=1)[:2]
    return exc*n, vxc[1]

print(f"c = {C:.6f}, A_x = {AX:.6f}, 10/81 = {10/81:.6f}, (9/2)(10/81) = {45/81:.6f}")
print(f"optB88: mu = {MU88}, mu/beta = 1.2, beta = {BE88:.6f}, beta*c = {BE88*C:.6f}")
print(f"optB86b: mu = {MU86}; LV-rPW86: mu_LV = 0.8491/9 = {MULV:.6f}, alpha = {AL}, beta = {BL}")
print(f"rPW86: 15a = {PA:.4f}, b = {PB}, c = {PC}, sqrt(b/c) = {math.sqrt(PB/PC):.3f}")

# F and dF/ds against libxc and against numerical differentiation
sg = np.linspace(0.1, 20, 200); ng = np.full_like(sg, 0.05)
gg = 2*K3*ng**(4/3)*sg
for name, F, dF, code, mu, tol in FUN:
    e, vs = lib(code, ng, gg)
    Fl = e/(AX*ng**(4/3)); dl = vs*2*gg**2/(sg*AX*ng**(4/3))
    e1, e2 = np.max(abs(Fl - F(sg))), np.max(abs(dl - dF(sg)))
    assert e1 < tol and e2 < tol
    for s in (0.3, 1.0, 2.2, 7.0, 50.0):
        assert abs(mp.diff(F, mp.mpf(s)) - dF(s)) < 1e-12
    print(f"{name}: max |dev| from libxc  F {e1:.1e}, dF/ds {e2:.1e}")

# small-s series
quart = [-MU88*BE88*C, -0.8*MU86**2, 0.0]
for (name, F, dF, code, mu, tol), c4 in zip(FUN, quart):
    tay = mp.taylor(F, mp.mpf(0), 6)
    assert abs(tay[2] - mu) < 1e-12 and abs(tay[4] - c4) < 1e-12
    print(f"{name}: s^2 coeff {mu:.6f}, s^4 coeff {c4:.6f}, mu - mu_LV = {mu - MULV:.6f}")
c6 = AL*(1/BL - 1)
assert abs(tay[6] - c6) < 1e-12
print(f"LV-rPW86 s^6 coeff = {c6:.7f}")
print("F_LV - (1+mu_LV s^2) at s=1,2,3: " + ", ".join(f"{FLV(s) - 1 - MULV*s*s:.5f}" for s in (1., 2., 3.)))

# chosen Ag-like inputs
HA = physical_constants["Hartree energy in eV"][0]
rs, W = 3.0, 4.5
n0 = 3/(4*pi*rs**3); kF = K3*n0**(1/3); a = 2*math.sqrt(2*W/HA)
print(f"inputs rs = {rs} bohr, W = {W} eV = {W/HA:.5f} Ha")
print(f"n0 = {n0:.6f} bohr^-3, kF = {kF:.5f} bohr^-1, a = {a:.5f} bohr^-1")
def ex(F, n, g):
    return AX*n**(4/3)*F(abs(g)/(2*K3*n**(4/3)))

# response kernel from a cosine-modulated gas
eta, dl = 0.3, 3e-4
th = 2*pi*np.arange(64)/64
for name, F, dF, code, mu, tol in FUN:
    E = np.mean(ex(F, n0*(1 + dl*np.cos(th)), n0*dl*2*kF*eta*np.sin(th)))
    f = 4*(E - AX*n0**(4/3))/(n0*dl)**2
    assert abs((f/(-pi/kF**2) - 1)/(4.5*eta**2)/mu - 1) < 1e-4
    print(f"{name}: kernel f(eta=0.3) = {f:.4f} Ha bohr^3, (9/2)mu = {4.5*mu:.4f}")
print(f"LDA kernel -pi/kF^2 = {-pi/kF**2:.4f} Ha bohr^3")

# large-s limits
S = mp.mpf(10)**30
loc = lambda F: mp.diff(lambda x: mp.log(F(mp.exp(x))), mp.log(S))
assert abs(loc(F86) - 0.4) < 1e-10 and abs(loc(FLV) - 0.4) < 1e-10
assert abs(loc(F88) - (1 - 1/mp.log(2*C*S))) < 1e-10
assert abs((F86(S) - 1)/(MU86**0.2*S**0.4) - 1) < 1e-10
assert abs(FLV(S)/(PC**(1/15)*S**0.4) - 1) < 1e-10
assert abs(F88(S)*mp.log(2*C*S)/(1.2*S) - 1) < 1e-10
print(f"prefactors: mu^(1/5) = {MU86**0.2:.5f}, c^(1/15) = {PC**(1/15):.5f}; 4/15 = {4/15:.5f}")

# exponential tail: r*eps_x for B88 and optB88
CX = 1.5*(3/(4*pi))**(1/3)
muB, beB = 0.0042*C*C/CX, 6*0.0042*C
r = mp.mpf(10)**8; kt = K3*mp.cbrt(mp.exp(-a*r)); st = a/(2*kt)
tB = -3*kt/(4*pi)*F88(st, muB, beB)*r; tO = -3*kt/(4*pi)*F88(st)*r
assert abs(tB + 0.5) < 1e-6 and abs(tO + 9*1.2/(8*pi)) < 1e-6
assert abs(muB/beB - 4*pi/9) < 1e-12
print(f"B88: mu = {muB:.5f}, beta = {beB:.5f}, mu/beta = 4pi/9 = {4*pi/9:.5f}")
print(f"tail r*eps_x (Ha bohr): B88 {float(tB):.5f}, optB88 {float(tO):.5f}, ratio {float(tO/tB):.4f}")

# hole model (n/2 + Cc u^2) g(u/R) at n = 1
def holeF(s, g):
    m = [quad(lambda t: t**k*g(t), 0, np.inf)[0] for k in range(5)]
    Cc = (2*K3*s)**2/24
    nrm = lambda x: math.log(4*pi*(0.5*m[2]*math.exp(3*x) + Cc*m[4]*math.exp(5*x)))
    R = math.exp(brentq(nrm, -40, 10, xtol=1e-14))
    return -2*pi*(0.5*m[1]*R**2 + Cc*m[3]*R**4)/AX
gau, expo = (lambda t: math.exp(-t*t)), (lambda t: math.exp(-t))
for g in (gau, expo):
    assert abs(math.log(holeF(2e8, g)/holeF(1e8, g))/math.log(2) - 0.4) < 1e-7
C1 = K3**2/6
Kh = pi*C1*(2/(3*pi**1.5*C1))**0.8/(-AX)
assert abs(holeF(1e8, gau)/1e8**0.4/Kh - 1) < 1e-7
print(f"hole model, Gaussian cutoff: F -> {Kh:.5f} s^(2/5)")

# planar overlap integral I(p)
def Iquad(p):
    q, rr = 4*(1 - p)/3, (4 - p)/3
    def h(u):
        x = math.exp(-2*u)
        return math.exp(rr*u)*math.expm1(q*math.log1p(x) + p*math.log1p(-x)) - math.exp(-rr*u)
    cuts = [0, 1e-4, 1e-2, 1, 10, 60]
    return 2*sum(quad(h, u, v, epsabs=1e-12, limit=200)[0] for u, v in zip(cuts, cuts[1:]))
def Iform(p):
    rr = (4 - p)/3
    return 2**rr*gamma((p + 1)/2)*gamma(-rr/2)*rgamma((4*p - 1)/6)
for p in (0.0, 0.1, 4/15, 0.4, 1.0):
    assert abs(Iquad(p) - Iform(p)) < 1e-7
p0 = brentq(Iquad, 0.1, 0.4, xtol=1e-11)
assert abs(p0 - 0.25) < 1e-7
print("I(p) at p=0,4/15,2/5,1: " + ", ".join(f"{Iform(p):.5f}" for p in (0, 4/15, 0.4, 1)) + f"; zero at p = {p0:.6f}")

print("   s |  F optB88  optB86b  LV-rPW86 | dF/ds optB88  optB86b  LV-rPW86")
for s in (0., 0.5, 1., 1.5, 2., 2.5, 3., 4., 5., 10.):
    print(f"{s:4.1f} | " + " ".join(f"{f[1](s):9.5f}" for f in FUN) + " | " + " ".join(f"{f[2](s):9.5f}" for f in FUN))
print("local exponent s F'/F: optB88  optB86b  LV-rPW86  1-1/ln(2cs)")
for s in (1., 3., 10., 100., 1e4):
    print(f"s = {s:7.0f}: " + " ".join(f"{s*f[2](s)/f[1](s):8.4f}" for f in FUN) + f" {1 - 1/math.log(2*C*s):8.4f}")
fine = np.linspace(0.01, 10, 9991)
for name, F, dF, code, mu, tol in FUN:
    k = int(np.argmax(dF(fine)))
    print(f"{name}: largest dF/ds on s<=10 is {dF(fine[k]):.4f} at s = {fine[k]:.3f}")

# worked example: two frozen surfaces a distance d apart
def dens(z, d):
    xa, xb = a*(z + d/2), a*(z - d/2)
    nA, nB = n0*expit(-xa), n0*expit(xb)
    return nA, -a*nA*expit(xa), nB, a*nB*expit(-xb)
def dE(F, d, cuts, scale):
    def h(z):
        nA, gA, nB, gB = dens(z, d)
        return (ex(F, nA + nB, gA + gB) - ex(F, nA, gA) - ex(F, nB, gB))/scale
    return 2*scale*sum(quad(h, u, v, epsabs=1e-8, epsrel=1e-9, limit=200)[0]
                       for u, v in zip(cuts, cuts[1:]))
xg, wg = np.polynomial.legendre.leggauss(8)
print("d(bohr)  s_mid   dE_x/area (1e-6 Ha/bohr^2): LDA  optB88  optB86b  LV-rPW86")
for d in (4., 6., 8., 10., 12.):
    zm = d/2 + 30/a
    cuts = [0, 0.1, 0.5, 1.5, d/2, d/2 + 5, d/2 + 12, zm]
    scale = (n0*math.exp(-a*d/2))**(4/3)
    lda = dE(lambda s: 1.0, d, cuts, scale)
    ed = np.linspace(0, zm, 601); hw = 0.5*(ed[1] - ed[0])
    z = (0.5*(ed[1:] + ed[:-1])[:, None] + hw*xg).ravel(); w = np.tile(hw*wg, 600)
    nA, gA, nB, gB = dens(z, d)
    row = []
    for name, F, dF, code, mu, tol in FUN:
        val = dE(F, d, cuts, scale)
        ref = 2*np.dot(w, lib(code, nA + nB, gA + gB)[0] - lib(code, nA, gA)[0] - lib(code, nB, gB)[0])
        assert abs(val - ref) < 10*tol*abs(lda)
        row.append(val)
    nm, gm = dens(0.0, d)[:2]
    print(f"{d:5.1f} {abs(gm)/(2*K3*nm**(4/3)):8.3f}  {1e6*lda:10.4f} " + " ".join(f"{1e6*v:10.4f}" for v in row))

# asymptotic law for LV-rPW86; cut at az = 15 (neglected tail ~ exp(-12))
d = 60.0; N = n0*math.exp(-a*d/2)
pred = AX*PC**(1/15)*(a/(2*K3))**0.4*N**1.2*Iform(0.4)/a
num = dE(FLV, d, [u/a for u in (0, 1e-6, 1e-5, 1e-4, 1e-3, 1e-2, 0.1, 1, 5, 10, 15)], pred)
assert pred > 0 and abs(num/pred - 1) < 1e-4
print(f"d = 60 bohr: N = {N:.4e} bohr^-3")
print(f"LV-rPW86 dE/area quad {num:.5e}, formula {pred:.5e} Ha/bohr^2")
print("ALL CHECKS PASSED")
```

Printed output:

```
c = 7.795554, A_x = -0.738559, 10/81 = 0.123457, (9/2)(10/81) = 0.555556
optB88: mu = 0.22, mu/beta = 1.2, beta = 0.183333, beta*c = 1.429185
optB86b: mu = 0.1234; LV-rPW86: mu_LV = 0.8491/9 = 0.094344, alpha = 0.02178, beta = 1.15
rPW86: 15a = 1.8510, b = 17.33, c = 0.163, sqrt(b/c) = 10.311
optB88: max |dev| from libxc  F 4.4e-15, dF/ds 4.7e-16
optB86b: max |dev| from libxc  F 2.1e-04, dF/ds 8.0e-05
LV-rPW86: max |dev| from libxc  F 2.2e-15, dF/ds 1.2e-15
optB88: s^2 coeff 0.220000, s^4 coeff -0.314421, mu - mu_LV = 0.125656
optB86b: s^2 coeff 0.123400, s^4 coeff -0.012182, mu - mu_LV = 0.029056
LV-rPW86: s^2 coeff 0.094344, s^4 coeff 0.000000, mu - mu_LV = 0.000000
LV-rPW86 s^6 coeff = -0.0028409
F_LV - (1+mu_LV s^2) at s=1,2,3: -0.00061, -0.00126, -0.21851
inputs rs = 3.0 bohr, W = 4.5 eV = 0.16537 Ha
n0 = 0.008842 bohr^-3, kF = 0.63972 bohr^-1, a = 1.15021 bohr^-1
optB88: kernel f(eta=0.3) = -8.3606 Ha bohr^3, (9/2)mu = 0.9900
optB86b: kernel f(eta=0.3) = -8.0603 Ha bohr^3, (9/2)mu = 0.5553
LV-rPW86: kernel f(eta=0.3) = -7.9700 Ha bohr^3, (9/2)mu = 0.4245
LDA kernel -pi/kF^2 = -7.6766 Ha bohr^3
prefactors: mu^(1/5) = 0.65806, c^(1/15) = 0.88609; 4/15 = 0.26667
B88: mu = 0.27429, beta = 0.19645, mu/beta = 4pi/9 = 1.39626
tail r*eps_x (Ha bohr): B88 -0.50000, optB88 -0.42972, ratio 0.8594
hole model, Gaussian cutoff: F -> 0.85481 s^(2/5)
I(p) at p=0,4/15,2/5,1: 2.64996, -0.14197, -1.15886, -4.00000; zero at p = 0.250000
   s |  F optB88  optB86b  LV-rPW86 | dF/ds optB88  optB86b  LV-rPW86
 0.0 |   1.00000   1.00000   1.00000 |   0.00000   0.00000   0.00000
 0.5 |   1.04623   1.03011   1.02355 |   0.16327   0.11755   0.09400
 1.0 |   1.14625   1.11243   1.09374 |   0.22579   0.20510   0.18700
 1.5 |   1.26508   1.22823   1.21166 |   0.24543   0.25140   0.28705
 2.0 |   1.38910   1.35809   1.37612 |   0.24909   0.26341   0.34549
 2.5 |   1.51322   1.48817   1.52757 |   0.24684   0.25450   0.24941
 3.0 |   1.63560   1.61099   1.63059 |   0.24251   0.23586   0.17245
 4.0 |   1.87322   1.82550   1.77286 |   0.23277   0.19356   0.12396
 5.0 |   2.10148   2.00069   1.88799 |   0.22399   0.15845   0.10807
10.0 |   3.14486   2.55307   2.33631 |   0.19706   0.08075   0.07723
local exponent s F'/F: optB88  optB86b  LV-rPW86  1-1/ln(2cs)
s =       1:   0.1970   0.1844   0.1710   0.6359
s =       3:   0.4448   0.4392   0.3173   0.7399
s =      10:   0.6266   0.3163   0.3306   0.8020
s =     100:   0.8216   0.3234   0.3986   0.8640
s =   10000:   0.9155   0.3853   0.4000   0.9164
optB88: largest dF/ds on s<=10 is 0.2491 at s = 1.977
optB86b: largest dF/ds on s<=10 is 0.2634 at s = 1.984
LV-rPW86: largest dF/ds on s<=10 is 0.3485 at s = 1.920
d(bohr)  s_mid   dE_x/area (1e-6 Ha/bohr^2): LDA  optB88  optB86b  LV-rPW86
  4.0    1.816   -109.7628   -22.5880   -29.7404   -31.5845
  6.0    2.781    -27.3331     5.2647     5.2883     8.3693
  8.0    4.139     -6.3230     4.2439     4.0230     3.9756
 10.0    6.101     -1.4108     1.7918     1.2770     0.5783
 12.0    8.964     -0.3093     0.6328     0.2925     0.1172
d = 60 bohr: N = 9.1347e-18 bohr^-3
LV-rPW86 dE/area quad 1.20133e-21, formula 1.20132e-21 Ha/bohr^2
ALL CHECKS PASSED
```
